\section*{Why a mixed catalyst droplet blurs an axial nanowire heterojunction}

\section{The stored solute}

\textbf{Q.} Suppose I grow a silicon--germanium wire under a gold droplet and then switch the gas to pure silicon precursor. Why should the crystal go on taking up germanium when none is being supplied?

\textbf{A.} Because the crystal is fed by the droplet, not directly by the gas, and at the moment of switching the droplet still holds dissolved germanium. To see how long this lasts, count atoms. Let the wire have radius $R$ and diameter $D=2R$, let $z$ be the length grown since the switch, and let $\Omega_s$ be the volume per atom in the solid. The droplet holds $N$ solute atoms, silicon plus germanium; gold is not counted.

I make five assumptions. The liquid is well mixed. The gas switches instantly. $N$ stays constant, so each atom taken by the crystal is replaced from the gas. Solute leaves the droplet only through the crystal. The crystal takes silicon and germanium in the ratio in which the droplet holds them, so both have the same germanium fraction $x$ of all solute atoms.

Growth by $dz$ removes $\pi R^2dz/\Omega_s$ atoms, of which a fraction $x$ is germanium. The replacements are all silicon. The germanium number $Nx$ therefore obeys
\begin{equation}
N\,dx=-x\,\frac{\pi R^2}{\Omega_s}\,dz .
\end{equation}
Dividing by $N$ gives
\begin{equation}
\frac{dx}{dz}=-\frac{x}{\lambda},\qquad
\lambda=\frac{N\Omega_s}{\pi R^2},\qquad
x(z)=x_0e^{-z/\lambda},
\label{decay}
\end{equation}
where $x_0$ is the fraction before the switch. The length $\lambda$ is the length of wire that could be built from the stored solute. The composition falls from 90\% to 10\% of $x_0$ between $z=\lambda\ln(1/0.9)$ and $z=\lambda\ln(1/0.1)$, a width of $\lambda\ln 9$.

\textbf{Q.} Would slower growth help?

\textbf{A.} Not in this model, if $N$ is unchanged. The growth speed $v$ sets the time $\lambda/v$ needed to flush the droplet, but it cancels from the length.

\section{The role of diameter}

\textbf{Q.} A thicker wire has a larger droplet, but it also consumes more atoms per unit length. Which wins?

\textbf{A.} The droplet. Treat it as a spherical cap with base radius $R$ and contact angle $\beta$, measured through the liquid. The sphere has radius $r=R/\sin\beta$ and the cap has height $r(1-\cos\beta)$. At distance $s$ below the top, the cross-section is $\pi(2rs-s^2)$, so
\begin{align}
V&=\int_0^{r(1-\cos\beta)}\pi(2rs-s^2)\,ds
=\frac{\pi r^3}{3}(1-\cos\beta)^2(2+\cos\beta)\nonumber\\
&=\pi R^3f,\qquad
f=\frac{(1-\cos\beta)^2(2+\cos\beta)}{3\sin^3\beta}.
\end{align}
If $c$ is the solute atom fraction in the liquid and $\Omega_L$ the mean atomic volume there, then $N=cV/\Omega_L$. Inserting this in the expression for $\lambda$ gives
\begin{equation}
\lambda=\frac{c\,\pi R^3f}{\Omega_L}\frac{\Omega_s}{\pi R^2}
=gD,\qquad g=\frac{c}{2}\frac{\Omega_s}{\Omega_L}f .
\label{diameter}
\end{equation}
Inventory grows as $R^3$ and consumption per length as $R^2$. Their ratio is proportional to $D$, provided that $c$ and $\beta$ do not change with diameter.

\textbf{Q.} What does that mean for a 50 nm wire?

\textbf{A.} Take Si$_{0.9}$Ge$_{0.1}$ followed by Si, with $\beta=110^\circ$, $c=0.22$, $v=1$ nm/s and a temperature of 750 K. These are rough values for growth from a gold droplet. With $\Omega_s=0.02002$ nm$^3$, $\Omega_L=0.01878$ nm$^3$ and $f=1.20$, the droplet volume is 58\,900 nm$^3$. Hence
\begin{align}
N&=\frac{0.22\times58\,900}{0.01878}\approx6.90\times10^5,\\
\lambda&=\frac{6.90\times10^5}{9.81\times10^4\ \mathrm{nm^{-1}}}
\approx7.0\ \mathrm{nm}.
\end{align}
The denominator is the number of atoms per nanometre of wire, $\pi R^2/\Omega_s$. The 90--10\% width is 15.5 nm, almost a third of the diameter. The germanium fraction is 0.049 after 5 nm, 0.024 after 10 nm and 0.006 after 20 nm. At 20 nm and 100 nm diameter, with $c$ and $\beta$ held fixed, $\lambda$ becomes 2.8 nm and 14.1 nm.

\section{Storage and mixing}

\textbf{Q.} So storage is the whole cause of the blur?

\textbf{A.} Storage alone would give a delay. If the old atoms left in a queue, the crystal would keep its old composition for a length $\lambda$ and then change abruptly. Blurring also needs mixing, which lets new atoms leave before all the old ones have gone.

To join the two cases, replace the cap by a column of equal volume and base area, with height $H=V/(\pi R^2)$. Solute enters at the top, $s=0$, drifts down at speed $u$, and leaves at $s=H$. Germanium also diffuses relative to silicon with coefficient $D_L$. For its local fraction $y(s,t)$,
\begin{equation}
\partial_t y=D_L\partial_s^2y-u\,\partial_s y .
\label{transport}
\end{equation}
No germanium enters at the top, so $uy-D_L\partial_sy=0$ there. At the bottom the crystal removes the flux $uy$, so $\partial_sy=0$. Initially $y=x_0$ everywhere.

Define $Y_1(s)=\int_0^\infty y\,dt$ and $Y_2(s)=\int_0^\infty t\,y\,dt$. Integrating Eq.~(\ref{transport}) over time, first as it stands and then multiplied by $t$, gives
\begin{equation}
D_LY_1''-uY_1'=-x_0,\qquad D_LY_2''-uY_2'=-Y_1 .
\end{equation}
Both functions inherit the boundary conditions of $y$. Integrating each equation over $s$ therefore leaves only the outlet term:
\begin{equation}
uY_1(H)=x_0H,\qquad uY_2(H)=\int_0^HY_1\,ds .
\end{equation}
The first equation, solved with $Y_1'(H)=0$, gives
\begin{equation}
Y_1'(s)=\frac{x_0}{u}\left[1-e^{-u(H-s)/D_L}\right].
\end{equation}
Integration by parts, with $\mathrm{Pe}=uH/D_L$, now yields
\begin{align}
\int_0^HY_1\,ds&=HY_1(H)-\int_0^HsY_1'\,ds\nonumber\\
&=\frac{x_0H^2}{u}\left[\frac12+\frac1{\mathrm{Pe}}
-\frac{1-e^{-\mathrm{Pe}}}{\mathrm{Pe}^2}\right].
\end{align}

The crystal composition is $x=y(H,t)$ at $z=vt$. Use $-x_0^{-1}dx/dz$ as the weight that says where the composition drops. By parts, its mean depth is $\int x\,dz/x_0=vH/u$. Since $H/u$ is the time needed to withdraw $N$ atoms, this mean equals $\lambda$ for any $\mathrm{Pe}$. The second moment is $2\int zx\,dz/x_0=2v^2Y_2(H)/x_0$. Subtracting $\lambda^2$ gives the variance
\begin{equation}
\sigma^2=\lambda^2\left[\frac2{\mathrm{Pe}}
-\frac{2(1-e^{-\mathrm{Pe}})}{\mathrm{Pe}^2}\right].
\end{equation}
For small $\mathrm{Pe}$ the bracket is $1-\mathrm{Pe}/3+\dots$, so $\sigma\to\lambda$, as for the exponential. For large $\mathrm{Pe}$ it tends to zero: the junction is sharp but displaced by $\lambda$. At $\mathrm{Pe}=1$, 10 and 50, $\sigma/\lambda$ is 0.86, 0.42 and 0.20.

\textbf{Q.} Which limit applies to my droplet?

\textbf{A.} The mixed one, by a wide margin. With a rough liquid diffusion coefficient of $10^9$ nm$^2$/s and $H=30$ nm, the mixing time $H^2/D_L$ is about $10^{-6}$ s, while flushing takes $\lambda/v=7$ s. Their ratio is $\mathrm{Pe}\approx10^{-7}$.

\section{Telling the gas from the droplet}

\textbf{Q.} My gas lines do not clear instantly. Could I mistake that for the droplet?

\textbf{A.} In a single wire, yes. Let the germanium fraction of the arriving atoms decay as $x_0e^{-t/\tau}$ at constant total supply, and write $\lambda_g=v\tau$. The balance becomes
\begin{equation}
\frac{dx}{dz}=-\frac{x-x_0e^{-z/\lambda_g}}{\lambda}.
\end{equation}
Multiplying by $e^{z/\lambda}$ turns the terms in $x$ into a total derivative:
\begin{equation}
\frac{d}{dz}\left(xe^{z/\lambda}\right)
=\frac{x_0}{\lambda}\,e^{z(1/\lambda-1/\lambda_g)} .
\end{equation}
Integrating from $x(0)=x_0$ and collecting the two exponentials gives, for $\lambda\ne\lambda_g$,
\begin{equation}
\frac{x}{x_0}=\frac{\lambda e^{-z/\lambda}-\lambda_ge^{-z/\lambda_g}}
{\lambda-\lambda_g},\qquad
\int_0^\infty\frac{x}{x_0}\,dz=\lambda+\lambda_g=gD+v\tau .
\label{gas}
\end{equation}
When the two lengths coincide, the profile tends to $(1+z/\lambda)e^{-z/\lambda}$.

The integral is the displaced thickness. Plotted against $D$ at fixed $v$, $\tau$, $c$ and $\beta$, it is a straight line: the droplet sets the slope and the gas sets the intercept. You need a marker for $z=0$, because an unrecorded gas delay also shifts the intercept.

For $\tau=2$ s the intercept is 2 nm and $g=0.141$. The 90--10\% width responds differently. Solving Eq.~(\ref{gas}) numerically for the two levels gives 8.1, 16.5 and 31.5 nm at diameters of 20, 50 and 100 nm, against 6.2, 15.5 and 30.9 nm for instant switching. The slow gas thus adds less to the width of a thicker wire. Below $D=v\tau/g\approx14$ nm the gas has the longer decay length and controls the tail.

\section{Where proportionality weakens}

\textbf{Q.} What if the crystal prefers one of the two elements?

\textbf{A.} Let $y$ now be the germanium fraction of the mixed droplet's solute, and let $x/(1-x)=Ky/(1-y)$, so that $x=Ky/[1+(K-1)y]$. The atom balance is $dy/dz=-x/\lambda$. Separating variables and integrating from $y_0$ gives
\begin{equation}
\int_{y_0}^{y}\frac{1+(K-1)y'}{y'}\,dy'=-\frac{Kz}{\lambda},
\end{equation}
\begin{equation}
z=\frac{\lambda}{K}\left[\ln\frac{y_0}{y}+(K-1)(y_0-y)\right].
\end{equation}
Once $y$ is small, the logarithm governs the change and the tail length is $\lambda/K$. A rejected element lingers. For the 50 nm wire with $x_0=0.1$, the 90--10\% width is 29 nm at $K=0.5$ and 8 nm at $K=2$. These values of $K$ show sensitivity; they are not predictions for germanium. Germanium in a gold--silicon droplet is in fact expected to be rejected more strongly: it is more soluble in gold than silicon is, and a rough equilibrium estimate from Au--Si, Au--Ge and Si--Ge solution data gives $K$ of about 0.1 to 0.3 at 750 K. If $K$ does not depend on diameter, the proportionality to $D$ survives.

\textbf{Q.} And does $c$ really stay the same in a thin wire?

\textbf{A.} Not quite, because surfaces cost energy. One added atom lengthens the wire by $\Omega_s/(\pi R^2)$ and creates sidewall area $2\Omega_s/R$. It also removes a volume $\Omega_l$ from the droplet, where $\Omega_l$ is the atomic volume of the liquid solute. For a cap of height $h$ on a fixed base, $A=\pi(R^2+h^2)$ and $V=\pi h(3R^2+h^2)/6$, hence
\begin{equation}
\frac{dA}{dV}=\frac{2\pi h}{\pi(R^2+h^2)/2}
=\frac{4h}{R^2+h^2}=\frac2r=\frac{2\sin\beta}{R}.
\end{equation}
With surface energies $\gamma_s$ and $\gamma_l$ for sidewall and liquid, the solute's chemical potential must therefore rise by $2(\gamma_s\Omega_s-\gamma_l\sin\beta\,\Omega_l)/R$ to keep the same net driving force. If it varies as $k_BT\ln c$, an ideal-solution estimate, then
\begin{equation}
c\propto e^{D_c/D},\qquad
D_c=\frac{4(\gamma_s\Omega_s-\gamma_l\sin\beta\,\Omega_l)}{k_BT}.
\end{equation}
Rough values $\gamma_s=1.20$ J/m$^2$, $\gamma_l=0.85$ J/m$^2$ and $\Omega_l=0.0180$ nm$^3$, with $k_BT=0.0646$ eV, give $D_c=3.7$ nm. Keeping $c=0.22$ at 50 nm and neglecting the small change in $\Omega_L$, I find $\lambda=3.1$ nm at $D=20$ nm and 13.6 nm at 100 nm. The ratio is 4.3 instead of 5. For gold--silicon this overstates the effect. The two elements attract each other strongly in the liquid, so near the eutectic composition silicon's chemical potential rises several times faster with $c$ than $k_BT\ln c$. A much smaller change in $c$ then supplies the same rise, and the ratio stays close to 5.

For $D\gg D_c$, expanding the exponential gives $\lambda\approx g_\infty(D+D_c)$, where $g_\infty$ is the wide-wire value of $g$. Capillarity therefore also produces an intercept, $g_\infty D_c$ in the ideal-solution estimate and several times smaller for a real gold--silicon droplet. Changing $\tau$ at fixed $v$ and temperature separates it from the gas contribution.

\textbf{Q.} The wire grows in atomic layers. Does the smooth calculation survive?

\textbf{A.} Nearly. Suppose a layer of height $a$ is taken at once and the droplet then refills. The layer removes a fraction $a/\lambda$ of the solute, so the germanium fraction is multiplied by $1-a/\lambda$. The decay length becomes
\begin{equation}
\lambda_a=-\frac{a}{\ln(1-a/\lambda)}\approx\lambda-\frac a2 .
\end{equation}
For $a=0.31$ nm, 7.0 nm becomes 6.9 nm.

\section{Use on a real wire}

\textbf{Q.} How far should I trust the 15 nm figure?

\textbf{A.} As the 90--10\% width that storage gives for $K=1$, not as the width of a real gold-catalysed SiGe-to-Si junction. With $K$ of about 0.1 to 0.3 the same model gives roughly 50 to 80 nm for the 50 nm wire, comparable to the diameter. The other inputs are rough but in the usual regime; the purge time depends strongly on the equipment. Two inputs matter strongly. A factor of two in $K$ moves the width by nearly a factor of two, and a contact angle of $100^\circ$ or $120^\circ$ instead of $110^\circ$ gives a width of about 11 or 22 nm. The total solute may also change with the gas. If a gold--germanium droplet holds a solute fraction of about 0.32, linear interpolation makes $c$ larger before the switch by a fraction $0.1(0.32/0.22-1)\approx5\%$, that is, 0.23 instead of 0.22. The gold stays in the droplet, so $N\propto c/(1-c)$, and $N$ changes by about 6\%. This takes the droplet's germanium share as 0.1, which holds only for $K=1$. For $K$ near 0.2 to 0.3 the share before the switch is about 0.3 and $N$ changes by some 20 to 30\%, so constant $N$ is then only a rough approximation. Evaporation from the droplet and deposition on the sidewalls are left out, and a germanium-bearing shell could disguise the axial profile.

\textbf{Q.} Then what should I change to sharpen the junction?

\textbf{A.} Reduce the stored solute per unit wire area. At fixed diameter and contact angle, a droplet with $c=0.11$ would have a layer-corrected decay length of 3.3 nm instead of 6.9 nm. Pure gold cannot provide this at 750 K: so dilute a gold--silicon melt would start to solidify gold, and silicon grows only from a melt that is at least saturated with it, at $c$ of about 0.2. A lower $c$ therefore calls for a catalyst alloy that dissolves less silicon and germanium. A thinner wire also helps, but with diminishing return once the droplet's tail length $gD/K$ falls below $v\tau$: the tail length is then $v\tau$, which a faster purge or slower growth shortens. Both statements assume that $K$ stays fixed and that the wire still grows steadily under the new conditions.
